# Sound speed and superlattice period from a folded-phonon Raman doublet: verification in Python

```python
# Result under test: a first-order folded-phonon Raman doublet in backscattering,
# centre f0 and full splitting D, gives
#     sound speed v = wavelength*D/(4*n),   superlattice period d = v/f0,
# when interface reflections and atomic dispersion are negligible.
# n: refractive index; q = 4*pi*n/wavelength: phonon wavevector.
# Layers 1, 2 have speeds v1, v2, densities rho1, rho2, impedances Z = rho*v.
# Working units: nm, ps, THz; hence speeds in nm/ps (= km/s).
import numpy as np
from scipy.optimize import brentq
from scipy.constants import c as c_si

pi = np.pi
c_light = c_si * 1e-3                      # nm/ps


def invert_doublet(centre, splitting, wavelength, index):
    speed = wavelength * splitting / (4 * index)
    return speed, speed / centre


def bloch_bands(d1, v1, rho1, d2, v2, rho2, q, cells):
    """Three lowest frequencies of a layered elastic medium, by diagonalization.
    Each layer is divided into 'cells' masses joined by elastic springs."""
    h = np.repeat([d1 / cells, d2 / cells], cells)
    rho = np.repeat([rho1, rho2], cells)
    stiffness = np.repeat([rho1 * v1**2, rho2 * v2**2], cells)
    mass = rho * h
    half = h / (2 * stiffness)
    spring = 1 / (half + np.roll(half, -1))
    size = 2 * cells
    K = np.zeros((size, size), complex)
    for i in range(size):
        j = (i + 1) % size
        phase = np.exp(1j * q * (d1 + d2)) if j == 0 else 1.0
        K[i, i] += spring[i]
        K[j, j] += spring[i]
        K[i, j] -= spring[i] * phase
        K[j, i] -= spring[i] * np.conj(phase)
    K /= np.sqrt(np.outer(mass, mass))
    return np.sqrt(np.abs(np.linalg.eigvalsh(K)[:3])) / (2 * pi)


# ---- the exercise ----
f0, D, wavelength, n = 1.00, 0.132, 532.0, 3.5
q = 4 * pi * n / wavelength
v, d = invert_doublet(f0, D, wavelength, n)
f_low, f_high = f0 - D / 2, f0 + D / 2
assert q < pi / d

# ---- test: scattering integral summed directly, hidden speed and period ----
v_hid, d_hid, periods, points = 5.3, 6.0, 120, 20
z = (np.arange(periods * points) + 0.5) * d_hid / points
photoelastic = np.where((z / d_hid) % 1 < 0.5, 1.0, 0.2)
freqs = np.arange(0.5, 1.2, 0.0002)
waves = np.exp(2j * pi * np.outer(freqs, z) / v_hid)
light = np.exp(-1j * q * z)
up = np.abs(waves @ (photoelastic * light))**2
down = np.abs(waves @ (photoelastic * np.conj(light)))**2
uniform_up = np.abs(waves @ (0.6 * light))**2
uniform_down = np.abs(waves @ (0.6 * np.conj(light)))**2
del waves
peak_up, peak_down = freqs[up.argmax()], freqs[down.argmax()]
v_rec, d_rec = invert_doublet((peak_up + peak_down) / 2,
                              peak_up - peak_down, wavelength, n)
assert abs(v_rec / v_hid - 1) < 4e-3       # limited by the frequency grid
assert abs(d_rec / d_hid - 1) < 4e-3
# without photoelastic modulation the doublet is absent
assert uniform_up.max() < 0.01 * up.max()
assert uniform_down.max() < 0.01 * down.max()

# ---- test: folding in layers of unlike speed but equal impedance ----
v1, v2, rho1, rho2 = 4.7, 5.6, 5300.0, 3800.0     # rough layer values
d1_t, d2_t = 2.0, 3.0
bands = bloch_bands(d1_t, v1, rho1, d2_t, v2, rho1 * v1 / v2, q, 150)
v_transit = (d1_t + d2_t) / (d1_t / v1 + d2_t / v2)
v_b, d_b = invert_doublet((bands[1] + bands[2]) / 2, bands[2] - bands[1],
                          wavelength, n)
assert abs(v_b / v_transit - 1) < 1e-3
assert abs(d_b / (d1_t + d2_t) - 1) < 1e-3
assert abs(bands[0] / ((bands[2] - bands[1]) / 2) - 1) < 1e-3

# ---- impedance mismatch: gap formula against diagonalization ----
Z1, Z2 = rho1 * v1, rho2 * v2
eps = abs(Z1 - Z2) / np.sqrt(Z1 * Z2)


def gap_formula(x, centre):                # x: share of transit time in layer 1
    return eps * centre * abs(np.sin(2 * pi * x)) / pi


x_t = 0.7                                  # transit time of one period: 1 ps
v_t = x_t * v1 + (1 - x_t) * v2
edge = bloch_bands(x_t * v1, v1, rho1, (1 - x_t) * v2, v2, rho2, 0.0, 150)
assert abs((edge[2] - edge[1]) / gap_formula(x_t, 1.0) - 1) < 0.01
inside = bloch_bands(x_t * v1, v1, rho1, (1 - x_t) * v2, v2, rho2, q, 150)
split_formula = np.hypot(4 * n * v_t / wavelength, gap_formula(x_t, 1.0))
assert abs((inside[2] - inside[1]) / split_formula - 1) < 0.01
closed = bloch_bands(0.5 * v1, v1, rho1, 0.5 * v2, v2, rho2, 0.0, 150)
assert closed[2] - closed[1] < 1e-3


# ---- which superlattice of these layers really gives the stated doublet? ----
def rytov_doublet(x, T):
    period = T * (x * v1 + (1 - x) * v2)

    def mismatch(f):
        a, b = 2 * pi * f * x * T, 2 * pi * f * (1 - x) * T
        return (np.cos(a) * np.cos(b) - np.cos(q * period)
                - 0.5 * (Z1 / Z2 + Z2 / Z1) * np.sin(a) * np.sin(b))
    return (brentq(mismatch, 0.75 / T, 1 / T), brentq(mismatch, 1 / T, 1.25 / T))


def transit_time(x):
    return brentq(lambda T: sum(rytov_doublet(x, T)) / 2 - f0, 0.9, 1.1)


def split_error(x):
    low, high = rytov_doublet(x, transit_time(x))
    return high - low - D


shares = np.linspace(0.01, 0.99, 50)
errors = np.array([split_error(x) for x in shares])
crossings = np.where(errors[:-1] * errors[1:] < 0)[0]
assert len(crossings) == 1                 # one solution only
x_sol = brentq(split_error, shares[crossings[0]], shares[crossings[0] + 1])
T_sol = transit_time(x_sol)
d1_sol, d2_sol = x_sol * T_sol * v1, (1 - x_sol) * T_sol * v2
d_gap = d1_sol + d2_sol
v_gap = d_gap / T_sol
check = bloch_bands(d1_sol, v1, rho1, d2_sol, v2, rho2, q, 200)
assert abs((check[1] + check[2]) / 2 - f0) < 1e-3
assert abs((check[2] - check[1]) / D - 1) < 2e-3
assert check[0] < D / 2 and v_gap < v


# ---- atomic dispersion: rigid units of spacing a ----
# Each unit is one monolayer, a pair of atomic planes in GaAs-like layers.
# Moving the pair as one mass overstates the dispersion correction.
def invert_dispersive(centre, splitting, a):
    half_G = np.arctan(2 * centre / splitting * np.tan(q * a / 2))
    speed = pi * a * centre / (np.sin(half_G) * np.cos(q * a / 2))
    return speed, pi * a / half_G


a_plane = 0.283                            # rough monolayer spacing
chain = bloch_bands(9 * a_plane, 5.0, 1.0, 9 * a_plane, 5.0, 1.0, q, 9)
v_c, d_c = invert_dispersive((chain[1] + chain[2]) / 2, chain[2] - chain[1],
                             a_plane)
assert abs(v_c / 5.0 - 1) < 1e-6 and abs(d_c / (18 * a_plane) - 1) < 1e-6
v_disp, d_disp = invert_dispersive(f0, D, a_plane)
assert v_disp > v

# ---- photon frequency loss (Stokes side), solved by iteration ----
n_group = 5.0                              # rough group index
nu0 = c_light / wavelength
fp, fm = f_high, f_low
for _ in range(30):
    fp = v / d + v * (2 * n * nu0 - n_group * fp) / c_light
    fm = v / d - v * (2 * n * nu0 - n_group * fm) / c_light
loss_effect = 1 - (fp - fm) / D
assert abs(loss_effect / (n_group * f0 / (2 * n * nu0)) - 1) < 0.01

# ---- absorption width, against the damped scattering integral ----
kappa = 0.15                               # rough extinction coefficient
width = 4 * kappa * v / wavelength
depth = np.linspace(0, 6000, 60001)
fields = np.exp(4j * pi * (n + 1j * kappa) * depth / wavelength)


def damped_intensity(f):
    y = fields * np.exp(-2j * pi * f * depth / v)
    return abs(np.sum((y[1:] + y[:-1]) / 2) * (depth[1] - depth[0]))**2


line = v * q / (2 * pi)
for side in (-1, 1):
    ratio = damped_intensity(line + side * width / 2) / damped_intensity(line)
    assert abs(ratio - 0.5) < 1e-3

# ---- index error ----
v_n_low = invert_doublet(f0, D, wavelength, n - 0.1)[0]
v_n_high = invert_doublet(f0, D, wavelength, n + 0.1)[0]

print(f"Input: centre {f0:.2f} THz, splitting {D:.3f} THz")
print(f"Input: wavelength {wavelength:.0f} nm, index {n:.1f}")
print(f"Doublet peaks: {f_low:.3f} and {f_high:.3f} THz")
print(f"Phonon wavevector q: {q:.5f} 1/nm")
print(f"Length wavelength/(4n): {wavelength / (4 * n):.2f} nm")
print(f"RESULT sound speed: {v * 1000:.0f} m/s = {v:.2f} km/s")
print(f"RESULT period: {d:.3f} nm")
print(f"Mini-zone edge pi/d: {pi / d:.4f} 1/nm; q/(pi/d): {q * d / pi:.3f}")
print(f"Brillouin line of ideal model: {line:.4f} THz")
print(f"Hidden test: true speed {v_hid * 1000:.0f} m/s, period {d_hid:.3f} nm")
print(f"Hidden test: peaks {peak_down:.4f}, {peak_up:.4f} THz")
print(f"Hidden test: found {v_rec * 1000:.0f} m/s, {d_rec:.3f} nm")
print(f"Rough layer speeds: {v1 * 1000:.0f}, {v2 * 1000:.0f} m/s")
print(f"Rough layer densities: {rho1:.0f}, {rho2:.0f} kg/m^3")
print(f"Impedance contrast eps: {eps:.4f}")
print(f"Largest possible first-order gap: {gap_formula(0.25, f0):.4f} THz")
print(f"With mismatch: transit-time share of layer 1: {x_sol:.3f}")
print(f"With mismatch: layers {d1_sol:.2f} and {d2_sol:.2f} nm")
print(f"With mismatch: gap {gap_formula(x_sol, f0):.4f} THz")
print(f"With mismatch: speed {v_gap * 1000:.0f} m/s, period {d_gap:.3f} nm")
print(f"With mismatch: Brillouin line {check[0]:.4f} THz")
print(f"Simple speed too high by mismatch: {100 * (v / v_gap - 1):.1f} %")
print(f"Simple period too high by mismatch: {100 * (d / d_gap - 1):.1f} %")
print(f"Rough monolayer spacing (pair of atomic planes): {a_plane:.3f} nm")
print(f"With rigid-monolayer dispersion: speed {v_disp * 1000:.0f} m/s, period {d_disp:.3f} nm")
print(f"Simple speed too low by dispersion, overstated by rigid units: {100 * (1 - v / v_disp):.1f} %")
print(f"Simple period too low by dispersion, overstated by rigid units: {100 * (1 - d / d_disp):.1f} %")
print(f"Laser frequency: {nu0:.1f} THz; rough group index {n_group:.1f}")
print(f"Splitting lowered by photon frequency loss: {100 * loss_effect:.2f} %")
print(f"Rough extinction coefficient: {kappa:.2f}")
print(f"Absorption full width of each line: {width:.4f} THz")
print(f"Speed if index is {n - 0.1:.1f}: {v_n_low * 1000:.0f} m/s")
print(f"Speed if index is {n + 0.1:.1f}: {v_n_high * 1000:.0f} m/s")
print("tests ok")
```

Printed output:

```
Input: centre 1.00 THz, splitting 0.132 THz
Input: wavelength 532 nm, index 3.5
Doublet peaks: 0.934 and 1.066 THz
Phonon wavevector q: 0.08267 1/nm
Length wavelength/(4n): 38.00 nm
RESULT sound speed: 5016 m/s = 5.02 km/s
RESULT period: 5.016 nm
Mini-zone edge pi/d: 0.6263 1/nm; q/(pi/d): 0.132
Brillouin line of ideal model: 0.0660 THz
Hidden test: true speed 5300 m/s, period 6.000 nm
Hidden test: peaks 0.8136, 0.9530 THz
Hidden test: found 5297 m/s, 5.997 nm
Rough layer speeds: 4700, 5600 m/s
Rough layer densities: 5300, 3800 kg/m^3
Impedance contrast eps: 0.1577
Largest possible first-order gap: 0.0502 THz
With mismatch: transit-time share of layer 1: 0.866
With mismatch: layers 4.07 and 0.75 nm
With mismatch: gap 0.0375 THz
With mismatch: speed 4821 m/s, period 4.817 nm
With mismatch: Brillouin line 0.0633 THz
Simple speed too high by mismatch: 4.1 %
Simple period too high by mismatch: 4.1 %
Rough monolayer spacing (pair of atomic planes): 0.283 nm
With rigid-monolayer dispersion: speed 5094 m/s, period 5.068 nm
Simple speed too low by dispersion, overstated by rigid units: 1.5 %
Simple period too low by dispersion, overstated by rigid units: 1.0 %
Laser frequency: 563.5 THz; rough group index 5.0
Splitting lowered by photon frequency loss: 0.13 %
Rough extinction coefficient: 0.15
Absorption full width of each line: 0.0057 THz
Speed if index is 3.4: 5164 m/s
Speed if index is 3.6: 4877 m/s
tests ok
```
